# Back-Bias Coupling of the Front Threshold in a Fully Depleted Silicon Film

## Question

I am working on an exercise about a fully depleted silicon-on-insulator transistor (n-channel). The silicon film is 6 nm thick, the front gate oxide is 1 nm and the buried oxide is 25 nm. A second electrode sits under the buried oxide. I have to find how far the front threshold voltage moves for each volt applied to that back electrode.

My first idea was to compare the two oxides, which gives \(1/25\), or 40 mV per volt. But that ignores the silicon, and I don't know how a depleted film should enter. Is it a conductor, a dielectric, or a source of depletion charge that changes with bias? I was given neither the film doping nor the gate work functions, so I can't see how to start. Also, does "threshold" here mean a certain surface potential or a certain amount of electron charge, and does it matter?

## Answer

A fully depleted film acts as a dielectric containing a fixed charge. If threshold means a fixed front surface potential, the fixed charge shifts the threshold but not its slope against back bias, which is why you don't need the doping. This holds while the film stays depleted: in the example below, at \(-0.5\) V back bias and with classical holes, the slope is unchanged up to \(2\times10^{19}\ \mathrm{cm^{-3}}\), but at \(3\times10^{19}\) holes remain in the film and it drops from 37 to 31 mV per volt. The limit depends on bias and on the hole model: at \(-3\) V the classical slope is already 22 at \(2.5\times10^{19}\), while with quantized holes it is still 37 at \(3\times10^{19}\) and \(-0.5\) V. Your last question does matter, so I take the two definitions in turn.

### Setting up the potentials

Let \(x\) run from the front silicon surface into the film, with field \(F=-d\psi/dx\). Take \(\psi=0\) where the intrinsic level of the silicon meets the Fermi level of the source. The channel is long, so the problem is one-dimensional, and mobile charge is neglected up to threshold.

The capacitances per area are \(C_{ox}=\varepsilon_{ox}/t_{ox}\), \(C_{si}=\varepsilon_{si}/t_{si}\) and \(C_{box}=\varepsilon_{ox}/t_{box}\). The front gate voltage is \(V_F\), with a midgap gate metal so that no work-function offset appears. The back voltage is \(V_B\), and the back electrode has a built-in potential \(\phi_B\), so its interior sits at \(V_B+\phi_B\). For now it is an ideal equipotential.

**The film.** With acceptor density \(N_A\), the charge density is \(-qN_A\), and Gauss's law gives

\[
\frac{dF}{dx}=-\frac{qN_A}{\varepsilon_{si}},\qquad F(x)=F_f-\frac{qN_A x}{\varepsilon_{si}} .
\]

Integrating \(F\) across the film gives the difference between the front and back surface potentials. With \(D_f=\varepsilon_{si}F_f\) and \(Q_A=qN_At_{si}\),

\[
\psi_f-\psi_b=F_ft_{si}-\frac{qN_At_{si}^2}{2\varepsilon_{si}}
=\frac{D_f}{C_{si}}-\frac{Q_A}{2C_{si}} .
\tag{1}
\]

**The oxides.** The displacement is continuous at each interface if there is no interface charge. It equals \(D_f\) in the front oxide and \(D_f-Q_A\) in the buried oxide, so

\[
V_F-\psi_f=\frac{D_f}{C_{ox}},\qquad
\psi_b-(V_B+\phi_B)=\frac{D_f-Q_A}{C_{box}} .
\tag{2}
\]

Adding (1) to the second relation in (2) removes \(\psi_b\):

\[
\psi_f-V_B-\phi_B
=D_f\left(\frac1{C_{si}}+\frac1{C_{box}}\right)
-Q_A\left(\frac1{2C_{si}}+\frac1{C_{box}}\right).
\]

The first bracket is \(1/C_s\), where \(C_s=C_{si}C_{box}/(C_{si}+C_{box})\) is the series capacitance of film and buried oxide. Hence

\[
D_f=C_s\left[\psi_f-V_B-\phi_B+Q_A\left(\frac1{2C_{si}}+\frac1{C_{box}}\right)\right].
\tag{3}
\]

### Threshold at fixed surface potential

Define threshold as the front gate voltage at which \(\psi_f\) reaches a fixed value \(\psi_{th}\). The first relation in (2) gives \(V_T=\psi_{th}+D_f/C_{ox}\). In (3), \(V_B\) appears once, with a minus sign. Everything else in the bracket is constant, so

\[
\frac{dV_T}{dV_B}=-\frac{C_s}{C_{ox}}
=-\frac{C_{si}C_{box}}{C_{ox}(C_{si}+C_{box})}.
\]

To write this with thicknesses, let \(r=\varepsilon_{ox}/\varepsilon_{si}\). Then \(C_{ox}/C_{si}=r\,t_{si}/t_{ox}\) and \(C_{ox}/C_{box}=t_{box}/t_{ox}\), so

\[
\frac{dV_T}{dV_B}=-\frac{1}{C_{ox}/C_{si}+C_{ox}/C_{box}}
=-\frac{t_{ox}}{t_{box}+r\,t_{si}} .
\tag{4}
\]

With relative permittivities 3.9 and 11.7, \(r=1/3\), and the 6 nm film counts as 2 nm of oxide:

\[
\left|\frac{dV_T}{dV_B}\right|=\frac{1}{25+2}=\frac1{27}=0.037 .
\]

**The threshold falls by about 37 mV for each volt of positive back bias**, and rises by as much for each negative volt. On the positive side this holds only up to about 0.9 V for the example below, as shown under (5). Your 40 mV per volt is the limit \(t_{si}\to0\). In the opposite limit, \(r\,t_{si}\gg t_{box}\), the slope tends to \(t_{ox}/(r\,t_{si})\) and the buried oxide no longer matters. That limit needs a film far thicker than 75 nm that is still fully depleted; at 750 nm, (4) gives 91% of it. With the doping and \(\psi_{th}\) of the example below, however, mobile electrons and holes in so thick a film keep the actual slope at about half of the limit at best.

A different divider ratio is easy to confuse with this one. If you hold the *front gate* fixed, the front surface potential moves by \(t_{ox}/(t_{ox}+r\,t_{si}+t_{box})=1/28\) per volt of back bias. The front gate itself moves that surface by \(27/28\) per volt. Restoring \(\psi_f\) therefore takes \((1/28)/(27/28)=1/27\) volt, in agreement with (4).

### Actual threshold values

The slope at fixed surface potential needs no work functions, but the threshold itself does. Take 300 K, \(\psi_{th}=0.40\) V, film doping \(10^{15}\ \mathrm{cm^{-3}}\), and a p-type silicon back electrode doped to \(10^{18}\ \mathrm{cm^{-3}}\), for which \(\phi_B=-0.476\) V. At this film doping the \(Q_A\) term in (3) is below 1 mV, and division by 27 makes it negligible. At zero back bias,

\[
V_T\approx0.40+\frac{0.40+0.476}{27}=0.432\ \mathrm{V}.
\]

At \(V_B=-1\) V it is 0.470 V, and at \(-3\) V it is 0.544 V.

Electrons are present at threshold, but few. Including mobile charge in Poisson's equation changes the average slope between 0 and \(-1\) V from 37.0 to 36.8 mV per volt.

### Where the straight line ends

With \(Q_A\) neglected, (1) and (3) give

\[
\psi_f-\psi_b=\frac{C_s}{C_{si}}(\psi_{th}-V_B-\phi_B)
=\frac{2}{27}\,(0.876\ \mathrm{V}-V_B).
\tag{5}
\]

At \(V_B=0.876\) V the two surfaces have equal potentials (0.895 V once the classical electrons' own charge is included; the slope is then 35 mV per volt, and it falls to 26 at 2 V and 13 at 3 V). Above that bias the electron density is larger at the back, and a condition on the front surface no longer describes the onset of conduction.

At large negative bias, \(\psi_b\) falls until holes collect at the back surface. Their density rises exponentially as \(\psi_b\) falls, so the additional field lines that end on the negative back electrode start on these holes, and \(\psi_b\) hardly moves. By (1), a nearly fixed \(\psi_b\) means a nearly fixed \(D_f\), and so a nearly fixed threshold. The Poisson solution with Boltzmann holes and an ideal back electrode shows this: near \(V_B=-14.1\) V the slope is only 6.5 mV per volt. The hole density at the back surface is then near \(10^{20}\ \mathrm{cm^{-3}}\), which is degenerate. Fermi–Dirac statistics raise the slope to about 9 to 11 mV per volt, but both numbers treat the holes classically. In a 6 nm film under a field near 2 MV/cm the holes are quantized, and their lowest level lies far from the band edge. With quantized holes (parabolic masses of 0.2 to 0.3 across the film, impenetrable walls) the slope is still 37 mV per volt at \(-14.1\) V, and it falls to 33 or 34 at \(-16\) V and 12 or 13 at \(-18\) V for heavy-hole in-plane masses of 0.65 to 0.43, with the valence band edge 0.56 eV below the intrinsic level. These values are sensitive to the model: moving the edge up by 23 meV gives 29 to 31 and 9 to 10, and a six-band k·p treatment of the warped hole bands gives 31 and 10. A finite 4.7 eV oxide barrier lowers the parabolic values to about 26 and 8 (in-plane mass 0.43, oxide hole mass 0.5; 28 to 22 and 9 to 7 for oxide masses of 0.33 to 1.0) but leaves 37 at \(-14.1\) V. The buried-oxide field is then 6 to 7 MV/cm, not far below breakdown, so in this film the collapse lies well outside normal operation. All of this assumes equilibrium: an n-channel film has no p-type contact, so the holes must come from generation or band-to-band tunnelling, and a fast bias sweep may not see them.

### Threshold at fixed electron charge

Now suppose threshold means a fixed number \(N\) of electrons per area. They are spread through the film, and those deeper down feel the back electrode more strongly.

Change the two voltages by \(\delta V_F\) and \(\delta V_B\). The fixed charge does not change, so the extra displacement is uniform, and the extra potential falls in proportion to oxide-equivalent distance. With \(S=t_{ox}+r\,t_{si}+t_{box}\),

\[
\delta\psi(x)=\delta V_F-\frac{t_{ox}+rx}{S}(\delta V_F-\delta V_B)
\]
\[
=\frac{[t_{box}+r(t_{si}-x)]\,\delta V_F+(t_{ox}+rx)\,\delta V_B}{S}.
\]

For classical electrons with Boltzmann statistics, \(N=\int n_i e^{q\psi/kT}dx\). Differentiating,

\[
\frac{\delta N}{N}=\frac{q}{kT}\,\langle\delta\psi\rangle ,
\]

where the average is over the electron distribution. The same holds for quantized electrons: \(N\) is a sum of terms proportional to \(e^{-E_i/kT}\), and first-order perturbation theory gives \(\delta E_i=-q\langle\delta\psi\rangle_i\).

Since \(\delta\psi\) is linear in \(x\), its average depends only on the mean depth \(x_c=\langle x\rangle\). Setting \(\delta N=0\) gives

\[
\frac{dV_T}{dV_B}=-\frac{t_{ox}+r\,x_c}{t_{box}+r(t_{si}-x_c)} .
\tag{6}
\]

The film doping and the back electrode's work function now enter the slope, but only through \(x_c\), because they help to set the field in the film. For \(x_c=0\) this is (4). Any greater depth thickens the effective front insulator and thins the back one, so the coupling grows.

I computed \(x_c\) for \(N=3\times10^{10}\ \mathrm{cm^{-2}}\), first classically and then with quantized levels. The latter use the anisotropic silicon masses of a (001) film and impenetrable walls at both surfaces. The back electrode is still an ideal equipotential, and the electrons' own charge is left out of Poisson's equation. The last digit of the slopes is therefore not significant. Including that charge lowers the slopes by up to 0.3 mV per volt, and a finite 3.1 eV oxide barrier lowers the quantized ones by a further 0.4 to 0.7.

| Electrons | \(V_B\) (V) | \(x_c\) (nm) | Lowering (mV/V) |
|---|---:|---:|---:|
| classical | 0 | 1.83 | 61.0 |
| classical | −3 | 0.53 | 43.8 |
| quantized | 0 | 2.60 | 71.5 |
| quantized | −3 | 1.66 | 58.8 |

The slopes in the last column come from finding the threshold at two neighbouring back biases. Equation (6) reproduces them; for quantized electrons at zero bias,

\[
\frac{1+2.60/3}{25+3.40/3}=\frac{1.867}{26.13}=0.071 .
\]

The trend with bias follows from (5). At \(V_B=0\) the potential drop across the film is about 65 mV, only two or three times \(kT/q\approx26\) mV, so electrons occupy much of the film. At \(-3\) V the drop is about 290 mV and they are pressed towards the front. Quantized electrons stay deeper mainly because their wavefunctions vanish at the surface; with reflecting walls instead, the depths would be 2.0 and 0.9 nm.

So 37 mV per volt is the correct answer for a fixed front surface potential. At fixed charge and zero back bias, the same structure with quantized electrons and an ideal back electrode gives nearly twice as much.

### Comparison with a real transistor

These dimensions are roughly those of thin-film logic transistors with a thin buried oxide. The 1 nm is then usually an equivalent thickness: 2.0 nm of a high-k layer with permittivity 19.5 on 0.6 nm of SiO₂ gives \(2.0\times3.9/19.5+0.6=1.0\) nm, and the same slope. Thresholds are often read at a fixed small current, which is closer to fixed charge than to fixed surface potential, so the spread of the electrons is the largest correction here. Two others reduce the coupling. They are given separately, relative to the 37 mV per volt at fixed surface potential:

- **Depletion of the back electrode.** At \(V_B=-0.5\) V a layer \(W=10.3\) nm thick is depleted under the buried oxide. Its potential drop is \(D_f^2/(2\varepsilon_{si}qN_{back})\), where \(N_{back}\) is the electrode doping. Differentiating with respect to \(D_f\) gives \(D_f/(\varepsilon_{si}qN_{back})=W/\varepsilon_{si}\), which adds \(rW\) to \(t_{box}\). The slope becomes \(1/(27+3.4)\), or 33 mV per volt. The layer widens with negative bias: at \(-3\) V it is about 27 nm and the slope is 28 mV per volt. The widening stops near \(-4.5\) V, where in equilibrium the electrode surface inverts; the slope then returns to 35 mV per volt at \(-5\) V and to nearly 37 at \(-8\) V. The same depletion lowers the quantized fixed-charge slopes of the table to about 65 mV per volt at 0 V and 45 at \(-3\) V.
- **A short channel.** With source and drain potentials held fixed, a two-dimensional Laplace solution for a 30 nm channel gives 31 to 32 mV per volt at mid-channel, depending on how the buried oxide is bounded at the channel ends. For 160 nm it returns to 37.

The other effects considered here are smaller for these numbers, provided the interfaces are clean. Traps at the back interface add a capacitance \(q^2D_{it}\) to \(C_{si}+C_{box}\) in the denominator of the slope: \(10^{11}\ \mathrm{cm^{-2}eV^{-1}}\) lowers it by 0.3 mV per volt, and \(10^{12}\) by about 3. Heating to 358 K changes the quantized fixed-charge slope at zero bias from 71.5 to 72.4 mV per volt. The front-oxide field at \(V_B=-3\) V is 1.4 MV/cm, well below the rough 10 MV/cm at which good thin oxides break down. A crude tunnelling estimate for the 30 nm channel at threshold and zero back bias gives about 20 pA per µm of width through 1 nm of SiO₂, and about 0.05 pA per µm through the high-k stack. These figures assume electrons in the heavy-mass valleys, a barrier of 3.1 eV and mass 0.5 in SiO₂, and 1.5 eV and mass 0.2 in the high-k layer. An oxide mass of 0.4 raises the first to about 90. The second falls to 0.004 for a high-k mass of 0.3, and rises to 3 for mass 0.1 and a 1.2 eV barrier. At zero back bias only about half the electrons occupy the heavy-mass valleys; if those in the light-mass valleys tunnel without conserving in-plane momentum, they add about 100 pA per µm through the 1 nm of SiO₂. At \(-3\) V the electrons are pressed against the front oxide, the heavy-mass share is 70 to 80%, and the two contributions rise to about 100 and 200. These are orders of magnitude only. The remaining values are in the numerical output.

## Table of computed values

```
front oxide, film, buried oxide: 1, 6, 25 nm
relative permittivity, oxide and silicon: 3.9, 11.7
temperature: 300 K; intrinsic density: 1e+10 cm^-3
film doping: 1e+15 cm^-3
back-plane doping: 1e+18 cm^-3
back-plane potential phi_B: -0.476 V
threshold surface potential: 0.40 V
Cox: 3.4531 uF/cm2
Csi: 1.7266 uF/cm2
Cbox: 0.1381 uF/cm2
Csi and Cbox in series: 0.1279 uF/cm2
RESULT threshold lowering, formula: 37.04 mV/V
same, full stack solved numerically: 37.04 mV/V
same, 2.0 nm high-k (19.5) + 0.6 nm SiO2: 37.04 mV/V
front threshold at VB = 0 V: 0.4325 V
front threshold at VB = -1 V: 0.4695 V
front threshold at VB = -3 V: 0.5436 V
VB for equal surface potentials: 0.876 V
with mobile charge, VB 0 to -1 V: 36.78 mV/V
accumulated back, VB = -14.1 V: 6.52 mV/V
fixed-charge criterion: 3e+10 cm^-2
fixed charge, classical, VB = 0 V: depth 1.83 nm, 61.0 mV/V
fixed charge, classical, VB = -3 V: depth 0.53 nm, 43.8 mV/V
fixed charge, quantum, VB = 0 V: depth 2.60 nm, 71.5 mV/V
fixed charge, quantum, VB = -3 V: depth 1.66 nm, 58.8 mV/V
fixed charge, quantum, VB = 0 V, 358 K: depth 2.67 nm, 72.4 mV/V
back-plane depletion width at VB = -0.5 V: 10.33 nm
slope with back-plane depletion: 32.85 mV/V
2D slope, channel 160 nm: 37.03 mV/V
2D slope, channel 30 nm: 30.94 mV/V
front-oxide field at VB = -3 V: 1.44 MV/cm
criterion charge / lowest-ladder 2D capacity: 0.0073
rough tunnel leakage, 1 nm SiO2: 2.3e+01 pA/um
rough tunnel leakage, high-k stack: 5.0e-02 pA/um
```
